# Uncovered Probability at the Corner and Centre of a Growing Facet: verification in Python

```python
"""
Result under test: discs nucleate as a Poisson process inside a square facet
and expand at speed v. While v*t <= L/2 the probability that a corner is still
uncovered equals the fourth root of that for the centre:
    P_centre = exp(-pi*J*v**2*t**3/3),   P_corner = P_centre**(1/4).
L: facet side (um); J: nucleation rate (1/um^2/s); v: edge speed (um/s);
t: time (s); exponent E = -ln P.
Independent roads: simulation with nucleation only on bare ground, and
quadrature of the disc area clipped by the facet.
The example is a silver monolayer on Ag(100), with rough or round inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

L, v, J = 200.0, 100.0, 1.0e-4
half_side = L / 2
t_limit = half_side / v
times = [0.5, 1.0, 1.4]
centre, corner, edge = (L/2, L/2), (0.0, 0.0), (L/2, 0.0)


def midpoints(n):
    return (np.arange(n) + 0.5) / n


def clipped_area(point, radii, side):
    """Area of discs about point that lies inside the square, by quadrature."""
    px, py = point
    R = np.asarray(radii, dtype=float)[:, None]
    lo = np.arcsin(np.clip(-px / R, -1, 1))
    hi = np.arcsin(np.clip((side - px) / R, -1, 1))
    theta = lo + (hi - lo) * midpoints(2000)[None, :]
    h = R * np.cos(theta)
    height = np.minimum(side, py + h) - np.maximum(0.0, py - h)
    return (height * h).mean(axis=1) * (hi - lo)[:, 0]


def exponent(point, side, t, rate=lambda s: J + 0*s, path=lambda s: v*s):
    """Expected number of nuclei able to cover the point by time t."""
    births = t * midpoints(600)
    radii = path(t) - path(births)
    return t * np.mean(rate(births) * clipped_area(point, radii, side))


# Exponents inside the time limit: centre, edge midpoint, corner
for t in times[:2]:
    full = np.pi * J * v**2 * t**3 / 3
    for point, share in [(centre, 1.0), (edge, 0.5), (corner, 0.25)]:
        assert abs(exponent(point, L, t) / (share * full) - 1) < 2e-5

# Nucleation rate and speed that vary with clock time
varying = dict(rate=lambda s: J*(1 + 2*s), path=lambda s: 60*s + 30*s**2)
ratio_varying = (exponent(corner, L, 1.0, **varying)
                 / exponent(centre, L, 1.0, **varying))
assert abs(ratio_varying - 0.25) < 1e-5

# Corner of side L against centre of side 2L, also at late times
for t in [1.0, 1.4, 2.5, 4.0]:
    doubled = exponent((L, L), 2*L, t)
    assert abs(4 * exponent(corner, L, t) / doubled - 1) < 5e-5

# Simulation: true first-layer nuclei form only on bare ground
rng = np.random.default_rng(12)
runs, horizon, never = 200000, times[-1], 1.0e9
counts = rng.poisson(J * L**2 * horizon, runs)
most = counts.max()
valid = np.arange(most)[None, :] < counts[:, None]
birth = np.where(valid, rng.random((runs, most)) * horizon, never)
birth = np.sort(birth, axis=1).T.copy()
x = rng.random((most, runs)) * L
y = rng.random((most, runs)) * L
real = np.ones((most, runs), dtype=bool)
for j in range(most):
    for i in range(j):
        reach = v * (birth[j] - birth[i])
        inside = (x[j]-x[i])**2 + (y[j]-y[i])**2 < reach**2
        real[j] &= ~(real[i] & inside)
fictitious = np.sum(~real & valid.T) / valid.sum()
assert fictitious > 0.05
arrival = {}
for name, point in [("centre", centre), ("corner", corner)]:
    reach_time = birth + np.hypot(x - point[0], y - point[1]) / v
    with_all = reach_time.min(axis=0)
    only_real = np.where(real, reach_time, 2*never).min(axis=0)
    assert np.array_equal(with_all, only_real)
    arrival[name] = only_real

table = []
for t in times:
    row = [t]
    for name, point in [("centre", centre), ("corner", corner)]:
        p = np.exp(-exponent(point, L, t))
        simulated = np.mean(arrival[name] > t)
        assert abs(simulated - p) < 5 * np.sqrt(p*(1-p)/runs)
        row += [p, simulated]
    table.append(row)
late_root = table[-1][1]**0.25
late_noise = np.sqrt(table[-1][3] * (1 - table[-1][3]) / runs)
assert late_root - table[-1][4] > 10 * late_noise


# Loss of the centre exponent after the disc passes the four walls
def four_segments(R):
    h = half_side
    return 4 * (R**2 * np.arccos(h/R) - h*np.sqrt(R**2 - h**2))


def deficit(overshoot):
    return J / v * quad(four_segments, half_side, half_side + overshoot)[0]


R_test = np.array([110.0, 125.0, 140.0])
area_formula = np.pi * R_test**2 - four_segments(R_test)
assert np.allclose(clipped_area(centre, R_test, L), area_formula, rtol=1e-5)


def deficit_law(overshoot):
    return 32*np.sqrt(2)/15 * J/v * np.sqrt(half_side) * overshoot**2.5


assert abs(deficit(1.0) / deficit_law(1.0) - 1) < 0.02
late_deficit = deficit(v*times[-1] - half_side)
log_gap = np.log(table[-1][3]) - 0.25*np.log(table[-1][1])
assert abs(log_gap + late_deficit/4) < 1e-4

# Fixed number of discs, all of one radius: the law is only a limit
N_fixed, R_fixed = 10, 50.0
a = np.pi * R_fixed**2 / L**2
fixed_centre, fixed_corner = (1 - a)**N_fixed, (1 - a/4)**N_fixed
fx, fy = rng.random((2, N_fixed, runs)) * L
for point, p in [(centre, fixed_centre), (corner, fixed_corner)]:
    bare = np.all(np.hypot(fx-point[0], fy-point[1]) > R_fixed, axis=0).mean()
    assert abs(bare - p) < 5 * np.sqrt(p*(1-p)/runs)


def fixed_gap(scale):
    n, b = N_fixed * scale**2, a / scale**2
    return n*np.log(1 - b/4) - n*np.log(1 - b)/4, 3*n*b**2/32


gap_exact, gap_law = fixed_gap(4)
assert abs(gap_exact / gap_law - 1) < 0.02

# Island shapes: share of the island area that lies in one quadrant
phi = 2*np.pi * midpoints(400000)


def shape_area_and_share(radius):
    sector = radius**2 / 2
    total = sector.mean() * 2*np.pi
    return total, sector[phi < np.pi/2].sum() / sector.sum()


square_area, square_share = shape_area_and_share(
    1 / np.maximum(abs(np.cos(phi)), abs(np.sin(phi))))
tilted_share4 = shape_area_and_share(1 + 0.15*np.cos(4*phi + 0.7))[1]
aspect = 1.5
ellipse_share = shape_area_and_share(
    1 / np.sqrt((np.cos(phi-np.pi/4)/aspect)**2 + np.sin(phi-np.pi/4)**2))[1]
assert abs(square_share - 0.25) < 1e-5 and abs(tilted_share4 - 0.25) < 1e-5
assert abs(ellipse_share - np.arctan(aspect)/np.pi) < 1e-5
assert ellipse_share > 0.3

# Neglected effect: a wall strip in which nucleation is twice as fast
strip = 1.0
radii = half_side * midpoints(2000)
lo = np.arcsin(np.minimum(1.0, strip / radii))[:, None]
theta = lo + (np.pi/2 - lo) * midpoints(1000)[None, :]
h = radii[:, None] * np.cos(theta)
beyond = (np.maximum(h - strip, 0) * h).mean(axis=1) * (np.pi/2 - lo[:, 0])
strip_area = np.pi*radii**2/4 - beyond
strip_change = strip_area.mean() / (np.pi*radii**2/4).mean()
assert abs(strip_change / (12*strip/(np.pi*half_side)) - 1) < 0.05

# Neglected effects tied to the silver deposition (rough inputs)
eta, T, spacing_nm = 0.010, 318.0, 0.289      # V, K, nm
step_energy = 2.0e-11                         # J/m
sigma, conc, diff = 20.0, 6000.0, 1.0e-9      # S/m, mol/m^3, m^2/s
kT = const.k * T / const.e                    # eV
line = step_energy * 1e-9 / const.e           # eV/nm


def barrier(overpotential):
    """Largest island free energy (eV) and its radius (nm), numerically."""
    gain = overpotential / spacing_nm**2
    best = minimize_scalar(
        lambda r: -(2*np.pi*r*line - np.pi*r**2*gain),
        bounds=(0.1, 5.0), method="bounded")
    return -best.fun, best.x


G_crit, r_crit = barrier(eta)
assert abs(G_crit / (np.pi*line**2*spacing_nm**2/eta) - 1) < 1e-6
sensitivity = -(barrier(1.01*eta)[0] - barrier(0.99*eta)[0]) / (0.02*kT)
assert abs(sensitivity / (G_crit/kT) - 1) < 0.01

charge = const.e / (spacing_nm*1e-9)**2       # C/m^2
current = charge / t_limit                    # A/m^2
lateral_drop = current * L*1e-6 / sigma       # V
lateral_change = (sensitivity + 2) * lateral_drop / eta
near = 1.0e-6                                 # m from a moving step
step_current = charge * v*1e-6                # A/m
ohmic_near = step_current/(np.pi*sigma) * np.log(L*1e-6/near)
faraday = const.e * const.N_A
dilution = (step_current/(np.pi*diff*faraday)
            * np.log(diff/(v*1e-6)/near) / conc)
loss_near = sensitivity * (ohmic_near + kT*dilution) / eta

# Slow start: speed v*(1 - r_crit/R), starting from twice the critical radius;
# the lag is behind an island with the same initial radius but constant speed v
R_end = half_side * 1000                      # nm
lag = quad(lambda u: r_crit*np.exp(u)/(np.exp(u) - r_crit),
           np.log(2*r_crit), np.log(R_end))[0]
assert abs(lag / (r_crit*np.log(R_end/r_crit - 1)) - 1) < 1e-6

print(f"facet side L = {L:.0f} um")
print(f"edge speed v = {v:.0f} um/s")
print(f"nucleation rate J = {J:.1e} 1/(um^2 s) = {J*1e8:.1e} 1/(cm^2 s)")
print(f"time limit L/(2v) = {t_limit:.2f} s")
print(f"mean number of nuclei counted by the limit = {J*L**2*t_limit:.1f}")
for t, pc, sc, pk, sk in table:
    print(f"t = {t:.1f} s: disc radius vt = {v*t:.0f} um")
    print(f"  exponents centre, corner = {-np.log(pc):.4f}, {-np.log(pk):.4f}")
    print(f"  P centre = {pc:.4f} (simulated {sc:.4f})")
    print(f"  P corner = {pk:.4f} (simulated {sk:.4f})")
    print(f"  fourth root of P centre = {pc**0.25:.4f}")
print(f"simulated facets = {runs}")
print(f"share of fictitious nuclei up to 1.4 s = {fictitious:.3f}")
print(f"exponent ratio corner/centre, varying J and v = {ratio_varying:.5f}")
print(f"centre deficit D at 1.4 s = {late_deficit:.4f}")
print(f"  leading law for D at 1.4 s = {deficit_law(40.0):.4f}")
print(f"fixed number: N = {N_fixed}, R = {R_fixed:.0f} um, a = {a:.4f}")
print(f"  P centre = {fixed_centre:.4f}, P corner = {fixed_corner:.4f}")
print(f"  fourth root of P centre = {fixed_centre**0.25:.4f}")
print(f"  log mismatch, side L = {fixed_gap(1)[0]:.4f}")
print(f"  log mismatch, side 4L, same density = {gap_exact:.5f}")
print(f"square island: quadrant share = {square_share:.4f}")
print(f"  exponent relative to discs = {square_area/np.pi:.4f}")
print(f"ellipse, aspect {aspect}, tilt 45 deg: share = {ellipse_share:.4f}")
print(f"wall strip {strip:.0f} um, doubled rate, at the limit:")
print(f"  corner exponent rises by {100*strip_change:.2f} %")
print(f"overpotential = {eta*1000:.0f} mV, temperature = {T:.0f} K")
print(f"atom spacing = {spacing_nm} nm, step energy = {step_energy:.1e} J/m")
print(f"conductivity = {sigma:.0f} S/m, silver ions = {conc:.0f} mol/m^3")
print(f"ion diffusivity = {diff:.1e} m^2/s")
print(f"critical radius = {r_crit:.2f} nm, barrier = {G_crit:.3f} eV")
print(f"d ln J / d ln overpotential = {sensitivity:.1f}")
print(f"layer charge = {charge:.2f} C/m^2, current at one layer per second = {current:.2f} A/m^2")
print(f"lateral ohmic drop, scale at this current = {lateral_drop*1e6:.1f} uV")
print(f"  resulting exponent change = {100*lateral_change:.1f} %")
print(f"nucleation loss 1 um from a moving step, rough estimate = {100*loss_near:.1f} %")
print(f"slow-start lag, equal initial radii = {lag:.1f} nm, relative to vt = {lag/R_end:.1e}")
print("tests ok")
```

It prints:

```
facet side L = 200 um
edge speed v = 100 um/s
nucleation rate J = 1.0e-04 1/(um^2 s) = 1.0e+04 1/(cm^2 s)
time limit L/(2v) = 1.00 s
mean number of nuclei counted by the limit = 4.0
t = 0.5 s: disc radius vt = 50 um
  exponents centre, corner = 0.1309, 0.0327
  P centre = 0.8773 (simulated 0.8785)
  P corner = 0.9678 (simulated 0.9679)
  fourth root of P centre = 0.9678
t = 1.0 s: disc radius vt = 100 um
  exponents centre, corner = 1.0472, 0.2618
  P centre = 0.3509 (simulated 0.3517)
  P corner = 0.7697 (simulated 0.7697)
  fourth root of P centre = 0.7697
t = 1.4 s: disc radius vt = 140 um
  exponents centre, corner = 2.5392, 0.7184
  P centre = 0.0789 (simulated 0.0794)
  P corner = 0.4875 (simulated 0.4881)
  fourth root of P centre = 0.5300
simulated facets = 200000
share of fictitious nuclei up to 1.4 s = 0.307
exponent ratio corner/centre, varying J and v = 0.25000
centre deficit D at 1.4 s = 0.3343
  leading law for D at 1.4 s = 0.3053
fixed number: N = 10, R = 50 um, a = 0.1963
  P centre = 0.1124, P corner = 0.6045
  fourth root of P centre = 0.5790
  log mismatch, side L = 0.0431
  log mismatch, side 4L, same density = 0.00228
square island: quadrant share = 0.2500
  exponent relative to discs = 1.2732
ellipse, aspect 1.5, tilt 45 deg: share = 0.3128
wall strip 1 um, doubled rate, at the limit:
  corner exponent rises by 3.78 %
overpotential = 10 mV, temperature = 318 K
atom spacing = 0.289 nm, step energy = 2.0e-11 J/m
conductivity = 20 S/m, silver ions = 6000 mol/m^3
ion diffusivity = 1.0e-09 m^2/s
critical radius = 1.04 nm, barrier = 0.409 eV
d ln J / d ln overpotential = 14.9
layer charge = 1.92 C/m^2, current at one layer per second = 1.92 A/m^2
lateral ohmic drop, scale at this current = 19.2 uV
  resulting exponent change = 3.2 %
nucleation loss 1 um from a moving step, rough estimate = 3.4 %
slow-start lag, equal initial radii = 12.0 nm, relative to vt = 1.2e-04
tests ok
```
